# Matthiessen's rule as a lower bound on the resistivity: a program that tests the result

```python
"""
Result under test: for symmetric, positive semidefinite collision operators
L1 and L2 with the same driving term, the resistivity obeys
    rho(L1 + L2) >= rho(L1) + rho(L2)      (as matrices in the general case).
Variational definition: J.rho.J = min <phi, L phi> over phi carrying current J.

Example: free-electron sphere, mu = v_x / v_F, <f> = average over directions.
Operators are divided by v_F, so they have the unit 1/nm.
  bulk:   angular weight 1 + a cos(Theta), total scattering length ell,
          transport length lam = ell / (1 - a/3)
  grains: mu -> -mu with rate beta^2 / (D |mu|), G = D / (2 beta^2)
  rho = C * min <phi, L phi> / <mu phi>^2,  C = m v_F / (3 n e^2)
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, null_space
from scipy.optimize import minimize

rng = np.random.default_rng(7)

# ---------- General theorem on random collision operators ----------
N_STATES = 12


def random_collision(power):
    rates = rng.random((N_STATES, N_STATES)) ** power
    rates = rates + rates.T
    np.fill_diagonal(rates, 0.0)
    return np.diag(rates.sum(axis=1)) - rates, rates


def rho_tensor(op, vel):
    return np.linalg.inv(vel.T @ np.linalg.pinv(op, hermitian=True) @ vel)


smallest, largest = np.inf, 0.0
for trial in range(200):
    vel = rng.normal(size=(N_STATES, 3))
    vel -= vel.mean(axis=0)
    op1, rates1 = random_collision(5)
    op2, _ = random_collision(5)
    r1, r2 = rho_tensor(op1, vel), rho_tensor(op2, vel)
    r12 = rho_tensor(op1 + op2, vel)
    eigs = np.linalg.eigvalsh(r12 - r1 - r2) / np.trace(r12)
    smallest, largest = min(smallest, eigs[0]), max(largest, eigs[-1])
    # exact excess from the distances between the three solutions
    cur = rng.normal(size=3)
    sol = [np.linalg.pinv(o, hermitian=True) @ vel @ r @ cur
           for o, r in ((op1, r1), (op2, r2), (op1 + op2, r12))]
    d1, d2 = sol[2] - sol[0], sol[2] - sol[1]
    excess = cur @ (r12 - r1 - r2) @ cur
    assert abs(d1 @ op1 @ d1 + d2 @ op2 @ d2 - excess) < 1e-8 * (cur @ r12 @ cur)
    # quadratic form as a sum of squares
    phi = rng.normal(size=N_STATES)
    squares = 0.5 * np.sum(rates1 * (phi[:, None] - phi[None, :]) ** 2)
    assert np.isclose(phi @ op1 @ phi, squares, rtol=1e-10)
assert smallest > -1e-10 and largest > 1e-3

# Direct numerical minimization against the inverse conductivity tensor
op, _ = random_collision(2)
cur = np.array([1.0, -0.5, 0.3])
start = np.linalg.pinv(vel.T) @ cur
free = null_space(vel.T)


def heat(c):
    p = start + free @ c
    return p @ op @ p


def heat_gradient(c):
    return 2 * free.T @ op @ (start + free @ c)


found = minimize(heat, np.zeros(free.shape[1]), jac=heat_gradient, method="BFGS")
assert np.isclose(found.fun, cur @ rho_tensor(op, vel) @ cur, rtol=1e-6)

# Without positivity the inequality can fail: a symmetric but indefinite second operator
drive2 = np.array([1.0, 0.0])


def rho_two_state(mat):
    return 1.0 / (drive2 @ np.linalg.solve(mat, drive2))


good = np.eye(2)
bad = np.array([[1.0, 0.5], [0.5, -0.5]])
bad_total = rho_two_state(good + bad)
bad_sum = rho_two_state(good) + rho_two_state(bad)
assert np.linalg.eigvalsh(bad)[0] < 0 and bad_total < bad_sum

# ---------- Parameters of the interconnect example ----------
density = 80.0        # electrons per nm^3
lam = 40.0            # bulk transport mean free path, nm
a = 0.6               # forward preference of bulk scattering
grain = 50.0          # distance between grain boundaries, nm
R_normal = 0.3        # reflection at normal incidence
side = 200.0          # width and height of the line, nm
temperature, hot = 300.0, 375.0

n_si = density * 1e27
k_F = (3 * np.pi**2 * n_si) ** (1 / 3)
v_F = const.hbar * k_F / const.m_e
E_F = 0.5 * const.m_e * v_F**2 / const.e
dos = const.m_e * k_F / (np.pi**2 * const.hbar**2)
C = 1e17 / (const.e**2 * dos * v_F)      # micro-ohm cm nm
drude = 1e8 * const.m_e * v_F / (n_si * const.e**2 * lam * 1e-9)
assert np.isclose(3 * C / lam, drude, rtol=1e-10)
ell = lam * (1 - a / 3)
beta2 = R_normal / (1 - R_normal)
G = grain / (2 * beta2)

# ---------- Reflection law and addition of incoherent barriers ----------
for mu_in in (0.2, 0.6, 1.0):
    b = np.sqrt(beta2)
    r, t = np.linalg.solve(
        np.array([[1, -1], [1j * mu_in, 1j * mu_in - 2 * b]]),
        np.array([-1, 1j * mu_in]))
    refl, trans = abs(r)**2, abs(t)**2
    assert np.isclose(refl + trans, 1) and np.isclose(refl / trans, beta2 / mu_in**2)
    count = 6
    # unknowns: right-going fluxes 0..count, then left-going fluxes 0..count
    m = np.zeros((2 * count + 2, 2 * count + 2))
    rhs = np.zeros(2 * count + 2)
    off = count + 1
    for i in range(count):
        m[2*i, i+1], m[2*i, i], m[2*i, off+i+1] = 1, -trans, -refl
        m[2*i+1, off+i], m[2*i+1, i], m[2*i+1, off+i+1] = 1, -refl, -trans
    m[-2, 0], rhs[-2] = 1, 1
    m[-1, off + count] = 1
    through = np.linalg.solve(m, rhs)[count]
    # uniform medium with backscattering beta^2/(D mu^2) per unit length
    strength = beta2 / (grain * mu_in**2) * count * grain
    prop = expm(strength * np.array([[-1.0, 1.0], [-1.0, 1.0]]))
    back = -prop[1, 0] / prop[1, 1]
    assert np.isclose(through, prop[0, 0] + prop[0, 1] * back, rtol=1e-8)


# ---------- Angular grid and operators built from their definitions ----------
def angles(n_half):
    x, wx = np.polynomial.legendre.leggauss(n_half)
    up = (x + 1) / 2
    return np.concatenate([-up[::-1], up]), np.concatenate([wx[::-1], wx]) / 4


def bulk_operator(mu, w, length, aniso):
    sine = np.sqrt(1 - mu**2)
    kernel = np.zeros((mu.size, mu.size))
    azimuths = 2 * np.pi * np.arange(16) / 16
    for az in azimuths:
        cos_angle = np.outer(mu, mu) + np.outer(sine, sine) * np.cos(az)
        kernel += (1 + aniso * cos_angle) / azimuths.size
    return (np.diag(kernel @ w) - kernel * w) / length


def grain_operator(mu, g_length):
    one = np.eye(mu.size)
    return (one - one[::-1]) / (2 * g_length * np.abs(mu))[:, None]


mu, w = angles(40)
root = np.sqrt(w)


def solve_rho(op_):
    """Return min <phi,L phi> at <mu phi> = 1 (unit 1/nm) and the minimizer."""
    sym = root[:, None] * op_ / root[None, :]
    psi = np.linalg.lstsq(sym, root * mu, rcond=1e-12)[0]
    sigma = (root * mu) @ psi
    return 1 / sigma, psi / root / sigma


def form(op_, p):
    return np.sum(w * p * (op_ @ p))


def total_formula(length, aniso, g_length):
    al = length / g_length
    k = length * (1/3 - al/2 + al**2 - al**3 * np.log(1 + 1/al))
    return 1 / k - aniso / length, k


L1, L2 = bulk_operator(mu, w, ell, a), grain_operator(mu, G)
s1, phi1 = solve_rho(L1)
s2, phi2 = solve_rho(L2)
s12, phi12 = solve_rho(L1 + L2)
formula12, K = total_formula(ell, a, G)
assert np.isclose(s1, 3 / lam, rtol=1e-8)
assert np.isclose(s2, 4 / G, rtol=1e-8)
assert np.isclose(s12, formula12, rtol=1e-8)
assert s12 > s1 + s2
part1, part2 = form(L1, phi12 - phi1), form(L2, phi12 - phi2)
assert np.isclose(part1 + part2, s12 - s1 - s2, rtol=1e-6)
upper = form(L1 + L2, mu) / np.sum(w * mu * mu) ** 2
assert np.isclose(upper, 3 / lam + 4.5 / G, rtol=1e-8) and upper > s12
for _ in range(200):
    p = phi12 + 0.3 * rng.normal() * mu**3 + 0.3 * rng.normal() * mu**5
    assert form(L1 + L2, p) / np.sum(w * mu * p) ** 2 >= s12 * (1 - 1e-10)

# Equality when both operators share the same minimizer
other = bulk_operator(mu, w, 25.0, -0.4)
assert np.isclose(solve_rho(L1 + other)[0], s1 + solve_rho(other)[0], rtol=1e-8)

# Momentum-conserving collisions: no resistivity alone, yet they raise the total
conserving = np.eye(mu.size) - w[None, :] - 3 * np.outer(mu, w * mu)
assert abs(form(conserving, mu)) < 1e-12
normal_lengths = (100.0, 10.0, 0.1)
with_normal = [solve_rho(L2 + conserving / x)[0] for x in normal_lengths]
assert s2 < with_normal[0] < with_normal[1] < with_normal[2] < 4.5 / G
assert np.isclose(with_normal[2], 4.5 / G, rtol=1e-2)

# Scan of grain size, matrix solution checked against the formula
scan = []
for d in (10.0, 20.0, 50.0, 100.0, 200.0):
    g = d / (2 * beta2)
    tot = solve_rho(L1 + grain_operator(mu, g))[0]
    assert np.isclose(tot, total_formula(ell, a, g)[0], rtol=1e-7)
    assert tot > 3 / lam + 4 / g
    scan.append((d, C * (3 / lam + 4 / g), C * tot))


# ---------- Sizes of neglected effects ----------
def discrete_planes(length, cells):
    """Inverse of <mu g> for equally spaced planes, g depending on position."""
    m_, w_ = angles(8)
    size = m_.size
    coll = bulk_operator(m_, w_, length, a)
    left, right = np.eye(cells, cells + 1), np.eye(cells, cells + 1, k=1)
    body = (np.kron(right - left, np.diag(m_) * cells / grain)
            + np.kron(right + left, coll / 2))
    edge = np.zeros((size, (cells + 1) * size))
    last = cells * size
    for i, x in enumerate(m_):
        tr = x**2 / (x**2 + beta2)
        here, there = (0, last) if x > 0 else (last, 0)
        edge[i, here + i] += 1
        edge[i, there + i] -= tr
        edge[i, here + size - 1 - i] -= 1 - tr
    source = np.concatenate([np.tile(m_, cells), np.zeros(size)])
    g_ = np.linalg.lstsq(np.vstack([body, edge]), source, rcond=1e-13)[0]
    return 1 / np.sum(w_ * m_ * g_[:size])


assert np.isclose(discrete_planes(1e6, 20), 4 / G, rtol=2e-3)
planes = discrete_planes(ell, 40)
assert np.isclose(planes, discrete_planes(ell, 20), rtol=1e-2)

lam_eff = 3 / s12
x, wx = np.polynomial.legendre.leggauss(200)
u, wu = (x + 1) / 2, wx / 2
depth = side * u
lost = np.exp(-depth[:, None] / (lam_eff * u[None, :]))
surface_pair = wu @ lost @ (wu * 1.5 * (1 - u**2))
assert np.isclose(surface_pair, 3 * lam_eff / (8 * side), rtol=1e-2)
smear = const.k * temperature / (E_F * const.e)
lam_hot = lam * temperature / hot
hot_total = total_formula(lam_hot * (1 - a / 3), a, G)[0]
hot_sum = 3 / lam_hot + 4 / G
assert hot_total > hot_sum

# ---------- Output ----------
U = "micro-ohm cm"
print("Random operators: cases tested", trial + 1)
print(f"  smallest eigenvalue of excess / trace: {smallest:.2e}")
print(f"  largest eigenvalue of excess / trace: {largest:.3f}")
print(f"Indefinite operator: total {bad_total:.3f}, sum {bad_sum:.3f} (no unit)")
print(f"Electron density: {density:.0f} nm^-3")
print(f"Fermi wavenumber: {k_F*1e-9:.2f} nm^-1")
print(f"Fermi velocity: {v_F:.3e} m/s")
print(f"Fermi energy: {E_F:.2f} eV")
print(f"Bulk transport length lam: {lam:.1f} nm")
print(f"Forward preference a: {a:.2f}")
print(f"Bulk total scattering length ell: {ell:.1f} nm")
print(f"Grain boundary spacing D: {grain:.1f} nm")
print(f"Reflection at normal incidence: {R_normal:.2f}")
print(f"beta^2: {beta2:.4f}")
print(f"Grain length G: {G:.2f} nm")
print(f"alpha = ell/G: {ell/G:.4f}")
print(f"K: {K:.4f} nm")
print(f"C: {C:.3f} {U} nm")
print(f"rho1, bulk alone: {C*s1:.4f} {U}")
print(f"rho2, grains alone: {C*s2:.4f} {U}")
print(f"rho1 + rho2: {C*(s1+s2):.4f} {U}")
print(f"rho12, both: {C*s12:.4f} {U} = {C*s12*10:.3f} nano-ohm m")
print(f"Upper bound from phi = mu: {C*upper:.4f} {U}")
print(f"Excess: {C*(s12-s1-s2):.4f} {U}")
print(f"  part from bulk operator: {C*part1:.4f} {U}")
print(f"  part from grain operator: {C*part2:.4f} {U}")
print(f"Excess / (rho1 + rho2): {100*(s12/(s1+s2)-1):.2f} %")
print("Grain-size scan in the uniform model (not separate planes): D, sum, total, excess")
for d, total_sum, tot in scan:
    print(f"  {d:.0f} nm: {total_sum:.4f}, {tot:.4f} {U}, {100*(tot/total_sum-1):.2f} %")
print("Grains plus momentum-conserving collisions (length, rho)")
for x_len, val in zip(normal_lengths, with_normal):
    print(f"  {x_len:.1f} nm: {C*val:.4f} {U}")
print(f"  limit 9C/(2G): {C*4.5/G:.4f} {U}")
print(f"Discrete planes, rho: {C*planes:.3f} {U}")
print(f"  change from uniform model: {100*(planes/s12-1):.1f} %")
print(f"Line width and height: {side:.0f} nm")
print(f"Effective mean free path: {lam_eff:.1f} nm")
print(f"Conductivity loss, one pair of diffuse sides: {100*surface_pair:.1f} %")
print(f"Conductivity loss, two pairs added: {200*surface_pair:.1f} %")
print(f"Thermal smearing kT/E_F at {temperature:.0f} K: {smear:.5f}")
print(f"At {hot:.0f} K, lam taken as 1/T: {lam_hot:.1f} nm")
print(f"  sum {C*hot_sum:.4f}, total {C*hot_total:.4f} {U}")
print(f"  excess: {100*(hot_total/hot_sum-1):.2f} %")
print("all tests passed")
```

Output:

```
Random operators: cases tested 200
  smallest eigenvalue of excess / trace: 6.71e-04
  largest eigenvalue of excess / trace: 0.118
Indefinite operator: total 1.500, sum 2.500 (no unit)
Electron density: 80 nm^-3
Fermi wavenumber: 13.33 nm^-1
Fermi velocity: 1.543e+06 m/s
Fermi energy: 6.77 eV
Bulk transport length lam: 40.0 nm
Forward preference a: 0.60
Bulk total scattering length ell: 32.0 nm
Grain boundary spacing D: 50.0 nm
Reflection at normal incidence: 0.30
beta^2: 0.4286
Grain length G: 58.33 nm
alpha = ell/G: 0.5486
K: 6.0372 nm
C: 22.818 micro-ohm cm nm
rho1, bulk alone: 1.7114 micro-ohm cm
rho2, grains alone: 1.5647 micro-ohm cm
rho1 + rho2: 3.2760 micro-ohm cm
rho12, both: 3.3518 micro-ohm cm = 33.518 nano-ohm m
Upper bound from phi = mu: 3.4716 micro-ohm cm
Excess: 0.0757 micro-ohm cm
  part from bulk operator: 0.0422 micro-ohm cm
  part from grain operator: 0.0335 micro-ohm cm
Excess / (rho1 + rho2): 2.31 %
Grain-size scan in the uniform model (not separate planes): D, sum, total, excess
  10 nm: 9.5347, 9.6547 micro-ohm cm, 1.26 %
  20 nm: 5.6231, 5.7272 micro-ohm cm, 1.85 %
  50 nm: 3.2760, 3.3518 micro-ohm cm, 2.31 %
  100 nm: 2.4937, 2.5466 micro-ohm cm, 2.12 %
  200 nm: 2.1025, 2.1361 micro-ohm cm, 1.60 %
Grains plus momentum-conserving collisions (length, rho)
  100.0 nm: 1.5998 micro-ohm cm
  10.0 nm: 1.6903 micro-ohm cm
  0.1 nm: 1.7588 micro-ohm cm
  limit 9C/(2G): 1.7603 micro-ohm cm
Discrete planes, rho: 3.329 micro-ohm cm
  change from uniform model: -0.7 %
Line width and height: 200 nm
Effective mean free path: 20.4 nm
Conductivity loss, one pair of diffuse sides: 3.8 %
Conductivity loss, two pairs added: 7.7 %
Thermal smearing kT/E_F at 300 K: 0.00382
At 375 K, lam taken as 1/T: 32.0 nm
  sum 3.7039, total 3.7892 micro-ohm cm
  excess: 2.30 %
all tests passed
```
